# Thermal and zero-point gap shift from a harmonic phonon coordinate: a program that tests the result

```python
# Result under test: for a gap E_g(q) = E0 + a q + c q^2 and a harmonic phonon
# H = (hw/2)(p^2 + q^2), the thermal mean gap is E0 + (c/2) coth(hw / 2kT).
# q = x/x0 is the dimensionless coordinate, x0 = sqrt(hbar/(M omega)),
# hw the phonon energy, M the oscillator mass, a and c gap coefficients.
# The zero-point part is c/2. Energies are in eV and lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import ai_zeros

kB = const.k / const.e
hbar2_over_u = const.hbar**2 / const.atomic_mass / const.e * 1e18   # eV nm^2
hbar2_over_2me = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2

# Rough, round parameters of a hafnia-like film
bare_gap = 5.8
hw = 0.050
mass_u = 16.0
a = 0.010
c = -0.002
n_coord = 100

x0 = np.sqrt(hbar2_over_u / (mass_u * hw))
curvature = 2 * c / x0**2            # second derivative of gap, eV/nm^2


def variance_q(T, energy=hw):
    """Derived formula for the thermal mean of q^2."""
    return 0.5 / np.tanh(energy / (2 * kB * T))


def slope_formula(T):
    y = hw / (2 * kB * T)
    return 0.5 * c * y / (T * np.sinh(y)**2)


# Grid solution in real length units (sinc basis)
dx = 0.2 * x0
x = dx * np.arange(-65, 66)
diff = np.subtract.outer(np.arange(x.size), np.arange(x.size))
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
kinetic = kinetic * hbar2_over_u / (2 * mass_u * dx**2)
spring = mass_u * hw**2 / hbar2_over_u            # M omega^2 in eV/nm^2
V_ground = 0.5 * spring * x**2
gap_part = (a / x0) * x + 0.5 * curvature * x**2  # gap minus bare gap


def solve(potential):
    return np.linalg.eigh(kinetic + np.diag(potential))


def weights(levels, T):
    w = np.exp(-(levels - levels[0]) / (kB * T))
    return w / w.sum()


def free_energy(levels, T):
    return levels[0] - kB * T * np.log(np.exp(-(levels - levels[0]) / (kB * T)).sum())


E_g, psi_g = solve(V_ground)


def density(T):
    return psi_g**2 @ weights(E_g, T)


def grid_mean(T):
    return density(T) @ gap_part


# Level expectation values: <q> = 0 and <q^2> = n + 1/2
for n in range(12):
    prob = psi_g[:, n]**2
    assert abs(prob @ x / x0) < 1e-8
    assert abs(prob @ (x / x0)**2 - (n + 0.5)) < 1e-7
assert abs(psi_g[:, 0]**2 @ gap_part - c / 2) < 1e-10

# Thermal mean, variance, Gaussian density and slope
worst_mean = 0.0
for T in (100.0, 300.0, 400.0, 800.0):
    s2 = variance_q(T)
    rho = density(T)
    mean = rho @ gap_part
    worst_mean = max(worst_mean, abs(mean - c * s2))
    assert abs(mean - c * s2) < 1e-9
    real_units = hbar2_over_u * curvature / (4 * mass_u * hw) / np.tanh(hw / (2 * kB * T))
    assert abs(mean - real_units) < 1e-9
    var = rho @ gap_part**2 - mean**2
    assert abs(var / (a**2 * s2 + 2 * c**2 * s2**2) - 1) < 1e-6
    gauss = np.exp(-(x / x0)**2 / (2 * s2)) / np.sqrt(2 * np.pi * s2) * dx / x0
    assert np.max(np.abs(rho - gauss)) < 1e-7
    numeric_slope = (grid_mean(T + 0.5) - grid_mean(T - 0.5)) / 1.0
    assert abs(numeric_slope / slope_formula(T) - 1) < 1e-3


# Cold and hot limits from explicit level sums; t = kT/hw
def level_sum(t):
    n = np.arange(6000)
    w = np.exp(-n / t)
    return ((n + 0.5) * w).sum() / w.sum()


assert abs(level_sum(0.1) - (0.5 + np.exp(-10.0))) < 1e-8
assert abs(level_sum(20.0) - (20.0 + 1 / 240)) < 1e-6
tangent = (level_sum(20.01) - level_sum(19.99)) / 0.02
assert abs(level_sum(20.0) - 20.0 * tangent - 1 / 120) < 1e-5

# Mean absorption energy from overlaps of ground and excited vibrations
E_e, psi_e = solve(V_ground + gap_part)
overlap2 = (psi_g.T @ psi_e)**2
transition = E_e[None, :] - E_g[:, None]
first_moment = weights(E_g, 300.0) @ (overlap2 * transition).sum(axis=1)
assert abs(first_moment - c * variance_q(300.0)) < 1e-9


# Free-energy gap of the displaced, softened oscillator
def thermal_free_gap(T, cc):
    hw_e = hw * np.sqrt(1 + 2 * cc / hw)
    return kB * T * np.log(np.sinh(hw_e / (2 * kB * T)) / np.sinh(hw / (2 * kB * T)))


relaxation = a**2 / (2 * hw + 4 * c)
for T in (100.0, 300.0, 800.0):
    grid_gap = free_energy(E_e, T) - free_energy(E_g, T)
    assert abs(grid_gap - (thermal_free_gap(T, c) - relaxation)) < 1e-8
errors = []
for cc in (c / 2, c / 4):
    levels = solve(V_ground + cc * (x / x0)**2)[0]
    dF = free_energy(levels, 300.0) - free_energy(E_g, 300.0)
    errors.append(dF - cc * variance_q(300.0))
assert 3.7 < errors[0] / errors[1] < 4.4          # error is second order in c
assert hw + 2 * c > 0 and hw + 2 * n_coord * c < 0

# Sizes of neglected effects, with rough parameters
T_room, T_use = 300.0, 400.0
total = n_coord * c
shift_room = total * variance_q(T_room)
shift_use = total * variance_q(T_use)
two_energies = 0.5 * total * (variance_q(T_room, 0.025) + variance_q(T_room, 0.075))

expansion, volume_potential = 6e-6, 3.0           # 1/K (linear), eV
expansion_shift = 3 * expansion * volume_potential * (T_use - T_room)

cubic, quartic = 0.01, 0.005                      # in units of hw
q = x / x0
E_a, psi_a = solve(V_ground + hw * (cubic * q**3 + quartic * q**4))
rho_a = psi_a**2 @ weights(E_a, T_room)
anh_linear = n_coord * a * (rho_a @ q)
anh_square = total * (rho_a @ q**2 - variance_q(T_room))

eps_inf, eps_static, m_el, hw_LO = 5.0, 20.0, 0.7, 0.070
rydberg = const.value('Rydberg constant times hc in eV')
d_eps = 1 / eps_inf - 1 / eps_static
alpha = d_eps * np.sqrt(rydberg * m_el / hw_LO)
prefactor = const.e / const.epsilon_0 * 1e9 * hw_LO * d_eps / (4 * np.pi**2)
polaron = quad(lambda k: prefactor / (hw_LO + hbar2_over_2me / m_el * k * k), 0, np.inf)[0]
assert abs(polaron / (alpha * hw_LO) - 1) < 1e-5

field_MV_cm, mu, thickness = 2.0, 0.35, 10.0
force = field_MV_cm * 0.1                         # eV/nm
kin = hbar2_over_2me / mu
fk_energy = (kin * force**2)**(1 / 3)
confinement = kin * (np.pi / thickness)**2


def lowest_wall_level(length, slope, points=1500):
    h = length / (points + 1)
    z = h * np.arange(1, points + 1)
    return eigh_tridiagonal(2 * kin / h**2 + slope * z, -kin / h**2 * np.ones(points - 1),
                            select='i', select_range=(0, 0))[0][0]


airy_root = -ai_zeros(1)[0][0]
assert abs(lowest_wall_level(12 * fk_energy / force, force) / (airy_root * fk_energy) - 1) < 1e-3
assert abs(lowest_wall_level(thickness, 0.0) / confinement - 1) < 1e-4

leakage = np.exp(0.5 * (shift_room - shift_use) / (kB * T_use))
s2_room = variance_q(T_room)
spread = np.sqrt(n_coord * (a**2 * s2_room + 2 * c**2 * s2_room**2))
tangent_miss = total * variance_q(800.0) - 800.0 * n_coord * slope_formula(800.0)

print("INPUTS (rough, hafnia-like)")
print(f"bare gap E0 = {bare_gap:.2f} eV; phonon energy = {hw*1e3:.1f} meV")
print(f"oscillator mass = {mass_u:.1f} u; equal coordinates = {n_coord}")
print(f"per coordinate: a = {a*1e3:.1f} meV, c = {c*1e3:.1f} meV")
print("ONE COORDINATE")
print(f"length x0 = {x0:.5f} nm; gap curvature K = {curvature:.2f} eV/nm^2")
print(f"zero-point shift c/2 = {c/2*1e3:.2f} meV")
print(f"kT at 300 K = {kB*T_room*1e3:.2f} meV; hw/2kT = {hw/(2*kB*T_room):.4f}")
print(f"coth at 300 K = {2*s2_room:.4f}; n_B = {s2_room-0.5:.4f}")
print(f"mean shift at 300 K: formula {c*s2_room*1e3:.5f} meV")
print(f"mean shift at 300 K: grid {grid_mean(T_room)*1e3:.5f} meV")
print(f"mean shift at 300 K: absorption {first_moment*1e3:.5f} meV")
print(f"largest grid-formula difference = {worst_mean*1e3:.1e} meV")
print("ALL COORDINATES")
print(f"T = 0 K: shift {total/2*1e3:.1f} meV, gap {bare_gap+total/2:.4f} eV")
for T in (100.0, 300.0, 400.0, 800.0):
    sh = total * variance_q(T)
    print(f"T = {T:.0f} K: shift {sh*1e3:.1f} meV, gap {bare_gap+sh:.4f} eV")
print(f"thermal part at 300 K = {(shift_room-total/2)*1e3:.1f} meV")
print(f"classical shift at 300 K = {total*kB*T_room/hw*1e3:.1f} meV")
print(f"slope at 300 K = {n_coord*slope_formula(T_room)*1e3:.3f} meV/K")
print(f"hot-limit slope = {total*kB/hw*1e3:.3f} meV/K")
print(f"tangent at 800 K, value at T=0 minus E0 = {tangent_miss*1e3:.1f} meV")
print(f"rms spread of local gap at 300 K = {spread*1e3:.1f} meV")
print(f"relaxation energy, localized excitation = {n_coord*relaxation*1e3:.1f} meV")
print(f"free-energy shift, no relaxation, 300 K = {n_coord*thermal_free_gap(T_room,c)*1e3:.1f} meV")
print(f"excited stiffness hw+2c: shared {(hw+2*c)*1e3:.1f} meV")
print(f"excited stiffness, all in one = {(hw+2*total)*1e3:.1f} meV")
print(f"gap change 300 to 400 K = {(shift_use-shift_room)*1e3:.1f} meV")
print(f"over-barrier emission factor at 400 K, half of mean-gap change to barrier = {leakage:.2f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"half at 25, half at 75 meV: shift at 300 K = {two_energies*1e3:.1f} meV")
print(f"expansion {expansion:.1e} /K, volume potential {volume_potential:.1f} eV")
print(f"expansion effect 300 to 400 K, size = {expansion_shift*1e3:.1f} meV")
print(f"cubic {cubic:.3f}, quartic {quartic:.3f} (units of hw), 300 K:")
print(f"  via linear term {anh_linear*1e3:.1f} meV, via square {anh_square*1e3:.1f} meV")
print(f"eps_inf {eps_inf:.1f}, eps_static {eps_static:.1f}, mass {m_el:.2f} m_e, LO {hw_LO*1e3:.0f} meV")
print(f"Frohlich alpha = {alpha:.2f}; electron energy lowering = {polaron*1e3:.0f} meV")
print(f"field {field_MV_cm:.1f} MV/cm, reduced mass {mu:.2f} m_e")
print(f"Franz-Keldysh energy scale = {fk_energy*1e3:.0f} meV")
print(f"zero-field confinement in {thickness:.0f} nm film = {confinement*1e3:.1f} meV")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough, hafnia-like)
bare gap E0 = 5.80 eV; phonon energy = 50.0 meV
oscillator mass = 16.0 u; equal coordinates = 100
per coordinate: a = 10.0 meV, c = -2.0 meV
ONE COORDINATE
length x0 = 0.00723 nm; gap curvature K = -76.55 eV/nm^2
zero-point shift c/2 = -1.00 meV
kT at 300 K = 25.85 meV; hw/2kT = 0.9670
coth at 300 K = 1.3380; n_B = 0.1690
mean shift at 300 K: formula -1.33797 meV
mean shift at 300 K: grid -1.33797 meV
mean shift at 300 K: absorption -1.33797 meV
largest grid-formula difference = 1.3e-13 meV
ALL COORDINATES
T = 0 K: shift -100.0 meV, gap 5.7000 eV
T = 100 K: shift -100.6 meV, gap 5.6994 eV
T = 300 K: shift -133.8 meV, gap 5.6662 eV
T = 400 K: shift -161.2 meV, gap 5.6388 eV
T = 800 K: shift -287.7 meV, gap 5.5123 eV
thermal part at 300 K = -33.8 meV
classical shift at 300 K = -103.4 meV
slope at 300 K = -0.255 meV/K
hot-limit slope = -0.345 meV/K
tangent at 800 K, value at T=0 minus E0 = -23.8 meV
rms spread of local gap at 300 K = 84.0 meV
relaxation energy, localized excitation = 108.7 meV
free-energy shift, no relaxation, 300 K = -138.2 meV
excited stiffness hw+2c: shared 46.0 meV
excited stiffness, all in one = -350.0 meV
gap change 300 to 400 K = -27.4 meV
over-barrier emission factor at 400 K, half of mean-gap change to barrier = 1.49
NEGLECTED EFFECTS (rough inputs)
half at 25, half at 75 meV: shift at 300 K = -167.2 meV
expansion 6.0e-06 /K, volume potential 3.0 eV
expansion effect 300 to 400 K, size = 5.4 meV
cubic 0.010, quartic 0.005 (units of hw), 300 K:
  via linear term -18.5 meV, via square 3.7 meV
eps_inf 5.0, eps_static 20.0, mass 0.70 m_e, LO 70 meV
Frohlich alpha = 1.75; electron energy lowering = 122 meV
field 2.0 MV/cm, reduced mass 0.35 m_e
Franz-Keldysh energy scale = 163 meV
zero-field confinement in 10 nm film = 10.7 meV
ALL CHECKS PASSED
```
